UMKLAPP RESISTIVITY OF A THREE-ELECTRON FCC METAL: SOLUTION KEY

**Model and conventions**

The model metal is of the aluminium kind: an fcc lattice with an assumed cube edge a = 0.40 nm, an assumed Z = 3 conduction electrons per atom, and the free-electron mass m, also assumed. Four atoms per cube give n = 4Z/a³, k_F = (3π²n)^(1/3) and E_F = ħ²k_F²/2m.

The lattice potential has Fourier coefficients of magnitude V₁ for the eight vectors G of type {111} and V₂ for the six of type {200}. The elementary charge e is positive. States are labelled in the extended zone.

Premises:
- The electron-electron interaction is isotropic, with bounded matrix elements.
- Δ is kept to first order in V/E_F. Collisions with two electrons near Bragg planes, and states near two planes at once, are left out at this order.
- Impurities give a constant relaxation time τ_i, and the electron-electron part of the resistivity is kept to first order relative to the impurity part.

**Question**

The following values were made for this exercise and rounded as data are. Uncertainties are independent standard deviations.

Resistivity after subtraction of the phonon part, each reading with uncertainty 0.5 fΩ m:

T = 1 K: ρ = 952.9 fΩ m
T = 2 K: ρ = 960.1 fΩ m
T = 3 K: ρ = 973.2 fΩ m
T = 4 K: ρ = 992.3 fΩ m
T = 5 K: ρ = 1015.2 fΩ m

Mean electron-electron collision rate at 10 K, from a calculation: 1/τ_ee = 3.80 ± 0.05 per ns.

Optical absorption edge assigned to the {200} planes: E_edge = 1.50 ± 0.02 eV.

Find the T² coefficient A of the resistivity, the Umklapp factor Δ in ρ_ee = Δ m/(n e² τ_ee), and the coefficient V₁, with their uncertainties.

**Answer 1. Kinematic threshold**

A collision 1 + 2 → 3 + 4 near the Fermi sphere obeys k₁ + k₂ − k₃ − k₄ = G. The left side has length at most 4k_F, so Umklapp needs G ≤ 4k_F.

The condition is also sufficient. Take q perpendicular to G with q² = k_F² − G²/16, and set k₁ = k₂ = q + G/4 and k₃ = k₄ = q − G/4, with opposite spins in each pair. All four vectors have length k_F and their combination equals G.

The shortest fcc reciprocal vectors have lengths (2π/a)√N with N = 3, 4, 8. Setting 4k_F = G₁ = 2π√3/a gives the threshold filling

Z_min = √3 π/32 = 0.170 electrons per atom.

The model lies above it: G₁/(4k_F) = 0.384.

A second condition decides the order of Δ in V. The Bragg plane of G lies at distance G/2 from the origin and cuts the sphere if G < 2k_F. This requires Z above √3 π/4 = 1.36 for {111}, above 2π/3 = 2.09 for {200}, and above 4√2 π/3 = 5.92 for the next star. With Z = 3 the first two stars are cut and the third is not. The Fermi surface therefore extends over more than one zone.

**Answer 2. Dissipation of a displaced Fermi surface**

Displacing the distribution by δk gives f = f₀ − Φ ∂f₀/∂ε with Φ = ħv·δk = m v·w, where w = ħδk/m. To leading order the current density is J = −n e w.

For this distribution the forward and backward rates of a collision have the ratio exp[(Φ₁ + Φ₂ − Φ₃ − Φ₄)/k_BT], to first order in Φ in the exponent. If C is the equilibrium rate of the collision per volume, the net rate is C(Φ₁ + Φ₂ − Φ₃ − Φ₄)/k_BT. Temperature times entropy production is the net rate times the same difference of Φ. Summing over directed collisions counts each forward-backward pair twice, so

Q = (m²/2k_BT) Σ C [w·(v₁ + v₂ − v₃ − v₄)]².

The variational principle gives ρ_ee ≤ Q/J² for electron-electron scattering alone. Here impurities are present as well. With constant τ_i the impurity-only solution is Φ = −eτ_i E·v, which is a displaced Fermi surface. The variational quotient is stationary at that solution, so adding weak electron-electron scattering raises ρ by Q/J² to first order. Under these premises the bound becomes an equality, ρ = ρ₀ + ρ_ee.

Let R be the total number of directed collisions per volume and time. Each removes two electrons from their states. The thermal shell holds Σ f₀(1 − f₀) = N_F k_BT electrons per volume, with N_F = 3n/(2E_F) for both spins. The mean collision rate is defined as

1/τ_ee = 2R/(N_F k_BT), so R = 3n k_BT/(4E_F τ_ee).

With energies in units of k_BT, and with matrix elements and density of states constant near E_F, the energy integral in R is

(k_BT)³ ∫ s² ds/[4 sinh²(s/2)] = (2π²/3)(k_BT)³,

with s running from −∞ to ∞. Hence R ∝ T³, 1/τ_ee ∝ T² and ρ_ee = A T².

**Answer 3. Velocity mismatch near a Bragg plane**

Near the plane of G the state is a mixture with weight c² on the plane wave k and s² = 1 − c² on k − G. Let k_z be the component of k along G, and let

ξ = (ε_k − ε_(k−G))/2 = (ħ²G/2m)(k_z − G/2).

Diagonalising the two-wave problem with diagonal energies ±ξ and coupling V gives energies ±√(ξ² + V²) about the mean, and for both states

s²c² = V²/[4(ξ² + V²)].

The velocity is the mean momentum divided by m, v = (ħ/m)(k − s²G).

Let electron 1 be the mixed one. With probability c² it collides through its component k, and v₁ + v₂ − v₃ − v₄ = −(ħ/m)s²G. With probability s² it collides through k − G, and the sum is +(ħ/m)c²G. Both components have length k_F to leading order, and the interaction is isotropic, so their collision rates are equal. The mean square is

(ħG/m)²(c²s⁴ + s²c⁴) = (ħG/m)² s²c².

The energy is a function of k_z plus ħ²k_⊥²/2m, and the density of transverse states is constant. States at the Fermi energy are thus spread uniformly over k_z, over a length 2k_F to leading order. The average for one plane is

⟨s²c²⟩ = (1/2k_F)(2m/ħ²G) ∫ V² dξ/[4(ξ² + V²)] = π k_F V/(8 E_F G).

Each of the four electrons in a collision can be the mixed one. For a star of z vectors, cubic symmetry replaces (G·w)² by G²w²/3. Inserting this and R into Q/J² gives

ρ_ee = Δ m/(n e² τ_ee), Δ = (π/8) Σ z (G/k_F)(V/E_F),

where the sum runs over the stars with G < 2k_F.

Δ is linear in V because ξ passes through zero on the Fermi surface. For stars with 2k_F < G ≤ 4k_F, ξ stays away from zero, the admixed amplitude is of order V/E_F, and the contribution to Δ is of order (V/E_F)². Those stars do not enter at first order.

**Answer 4. Inversion of the data**

*T² coefficient.* With x = T², the least-squares slope is A = Σ(x_i − x̄)ρ_i/S, where S = Σ(x_i − x̄)². The readings give

A = 2.62 fΩ m/K², ρ₀ = 950.0 fΩ m.

The sum of squared residuals divided by the squared uncertainty is 2.25, below the 3 degrees of freedom. At the highest temperature A T² is 6.9 percent of ρ₀.

*Umklapp factor.* At the temperature T_r = 10 K of the rate, Δ = A T_r² n e² τ_ee/m. With n = 188 per nm³,

Δ = 0.364.

*Coefficient V₂.* Direct transitions between the two mixed states need a photon energy 2√(ξ² + V₂²), whose minimum is 2V₂. Hence V₂ = E_edge/2 = 0.750 eV.

*Coefficient V₁.* The two stars give

Δ = (π/8)[8G₁V₁ + 6G₂V₂]/(k_F E_F), with G₂/G₁ = 2/√3.

Solving for V₁,

V₁ = P − (√3/2)V₂, P = k_F E_F Δ/(π G₁).

With k_F = 17.7 per nm and E_F = 11.9 eV, P = 0.900 eV and (√3/2)V₂ = 0.650 eV, so

V₁ = 0.250 eV.

The expansion parameters are V₁/E_F = 0.021 and V₂/E_F = 0.063.

**Answer 5. Errors**

The slope is linear in the readings with coefficients (x_i − x̄)/S. For equal independent uncertainties σ_ρ its variance is σ_ρ² Σ(x_i − x̄)²/S² = σ_ρ²/S, so

σ_A = σ_ρ/√S = 0.026 fΩ m/K².

Δ is proportional to A and inversely proportional to the rate g = 1/τ_ee. To first order in the errors,

(σ_Δ/Δ)² = (σ_A/A)² + (σ_g/g)², σ_Δ = 0.0060.

Since P is proportional to Δ and V₂ = E_edge/2,

σ²(V₁) = P²[(σ_A/A)² + (σ_g/g)²] + (3/16)σ²(E_edge).

The separate contributions to σ(V₁) are:
- resistivity slope: 0.0089 eV
- collision rate: 0.012 eV
- optical edge: 0.0087 eV

Added in quadrature they give σ(V₁) = 0.017 eV. The collision rate contributes most. The relative error of V₁ is 6.9 percent, against 1.6 percent for Δ, because V₁ is the difference of two larger terms.

The assumed cube edge enters through P alone. From n ∝ a⁻³, k_F E_F ∝ a⁻³ and G₁ ∝ a⁻¹ follows P ∝ a⁻⁵ at fixed data. A small fractional change δ of a shifts V₁ by −5Pδ. A change of 0.38 percent in a thus shifts V₁ by one standard deviation. The quoted errors hold for the assumed a, Z and m.

**Result for the model**

A = 2.62 ± 0.03 fΩ m/K²
Δ = 0.364 ± 0.006
V₂ = 0.75 ± 0.01 eV
V₁ = 0.250 ± 0.017 eV